# Equivalent admittance network of an interface trap exchanging electrons and holes

**Result**

An interface level that exchanges charge with both bands is, for small signals about thermal equilibrium, a star of three elements: a capacitance \(C\) to the surface potential \(\psi\), a conductance \(G_n\) to the electron quasi-Fermi potential \(\phi_n\), and a conductance \(G_p\) to the hole quasi-Fermi potential \(\phi_p\). Eliminating the centre of the star leaves a triangle with the branches

\[
Y_{sn}=\frac{i\omega C\,G_n}{\Sigma},\qquad Y_{sp}=\frac{i\omega C\,G_p}{\Sigma},\qquad Y_{np}=\frac{G_nG_p}{\Sigma},\qquad \Sigma=i\omega C+G_n+G_p. \tag{1}
\]

The subscripts \(s,n,p\) denote the nodes \(\psi,\phi_n,\phi_p\). Phasors vary as \(e^{i\omega t}\), and all elements are per unit area. Weak inversion does not by itself turn this three-terminal network into one two-terminal admittance: the connection of the electron node must also be given.

**Rates and linearization**

The substrate is p-type. A level of areal density \(N\) and electron occupancy \(f\) obeys

\[
\dot f=U_n-U_p,\quad U_n=c_n n_s(1-f)-e_n f,\quad U_p=c_p p_s f-e_p(1-f), \tag{2}
\]

where \(U_n\) and \(U_p\) are the net electron and hole capture rates per trap, \(n_s,p_s\) the carrier densities at the surface, and \(c_n,c_p\) the capture coefficients. The carriers are nondegenerate. With \(V_T=kT/q\),

\[
n_s=n_i e^{(\psi-\phi_n)/V_T},\qquad p_s=n_i e^{(\phi_p-\psi)/V_T}. \tag{3}
\]

The level moves rigidly with the band edges at the surface, so the emission rates \(e_n,e_p\) do not vary with the signal. In equilibrium each exchange balances separately, \(U_n=U_p=0\), hence

\[
e_n=c_n n_s\frac{1-f}{f}=c_n n_1,\qquad e_p=c_p p_s\frac{f}{1-f}=c_p p_1. \tag{4}
\]

Here \(n_1,p_1\) are the carrier densities that would exist with the Fermi level at the trap level; a degeneracy factor is absorbed in the trap energy.

Varying \(U_n\) gives \(c_n(1-f)\delta n_s-(c_nn_s+e_n)\delta f\). By (4), \(c_nn_s+e_n=c_nn_s/f\). In the same way \(c_pp_s+e_p=c_pp_s/(1-f)\). Therefore

\[
\delta U_n=c_nn_s(1-f)\left[\frac{\delta n_s}{n_s}-\frac{\delta f}{f(1-f)}\right],\quad
\delta U_p=c_pp_sf\left[\frac{\delta p_s}{p_s}+\frac{\delta f}{f(1-f)}\right]. \tag{5}
\]

The occupancy can be described by a quasi-Fermi potential \(\phi_t\) of the trap itself. The trap energy contains \(-q\psi\) and its quasi-Fermi energy is \(-q\phi_t\), so the Fermi function gives

\[
\delta f=f(1-f)\frac{\delta\psi-\delta\phi_t}{V_T}. \tag{6}
\]

From (3), \(\delta n_s/n_s=(\delta\psi-\delta\phi_n)/V_T\) and \(\delta p_s/p_s=(\delta\phi_p-\delta\psi)/V_T\). On inserting these and (6) into (5), \(\delta\psi\) cancels:

\[
qN\delta U_n=G_n(\delta\phi_t-\delta\phi_n),\qquad qN\delta U_p=G_p(\delta\phi_p-\delta\phi_t), \tag{7}
\]

\[
C=\frac{qNf(1-f)}{V_T},\quad G_n=\frac{qN}{V_T}c_nn_s(1-f),\quad G_p=\frac{qN}{V_T}c_pp_sf. \tag{8}
\]

**Eliminating the internal node**

From here the symbols \(\psi,\phi_n,\phi_p,\phi_t\) denote phasor amplitudes. Count currents as positive when they enter the trap network. The surface supplies the displacement current \(I_s=i\omega qN\delta f=i\omega C(\psi-\phi_t)\). Electron capture brings in negative charge, so \(I_n=-qN\delta U_n=G_n(\phi_n-\phi_t)\); hole capture gives \(I_p=qN\delta U_p=G_p(\phi_p-\phi_t)\). The linearized rate equation states that \(I_s+I_n+I_p=0\), which is current balance at the hidden node. Solving it,

\[
\phi_t=\frac{i\omega C\psi+G_n\phi_n+G_p\phi_p}{\Sigma}. \tag{9}
\]

Substitution into \(I_s\) gives

\[
I_s=\frac{i\omega C}{\Sigma}\left[(G_n+G_p)\psi-G_n\phi_n-G_p\phi_p\right]
=Y_{sn}(\psi-\phi_n)+Y_{sp}(\psi-\phi_p). \tag{10}
\]

Likewise, \(I_n=(G_n/\Sigma)[(i\omega C+G_p)\phi_n-i\omega C\psi-G_p\phi_p]=Y_{sn}(\phi_n-\psi)+Y_{np}(\phi_n-\phi_p)\). This proves (1).

The reciprocals show what the branches are made of:

\[
\frac1{Y_{sn}}=\frac1{G_n}+\frac{G_n+G_p}{i\omega CG_n},\quad
\frac1{Y_{sp}}=\frac1{G_p}+\frac{G_n+G_p}{i\omega CG_p},\quad
\frac1{Y_{np}}=\frac1{G_n}+\frac1{G_p}+\frac{i\omega C}{G_nG_p}. \tag{11}
\]

The first two branches are resistances \(1/G_n\) and \(1/G_p\) in series with capacitances \(CG_n/(G_n+G_p)\) and \(CG_p/(G_n+G_p)\). The third is a resistance in series with an inductance \(C/(G_nG_p)\). No magnetic energy is involved: a change of \(\phi_p\) alters the electron current only after the occupancy has changed, and this delay appears as an inductance. All three branches share the relaxation time

\[
\frac1\tau=\frac{G_n+G_p}{C}=\frac{c_nn_s}{f}+\frac{c_pp_s}{1-f}=c_n(n_s+n_1)+c_p(p_s+p_1). \tag{12}
\]

For \(\omega\tau\ll1\), \(Y_{np}\) tends to \(G_nG_p/(G_n+G_p)\), the steady recombination conductance. For \(\omega\tau\gg1\), the occupancy cannot follow and \(Y_{np}\) tends to zero, while \(Y_{sn}\to G_n\) and \(Y_{sp}\to G_p\).

The elements were compared with the periodic solution of the nonlinear equation (2), using the example below, a 0.1 mV drive on each node in turn, and \(\omega\tau=0.1,1,10\). The largest relative difference in any branch was \(3.3\times10^{-6}\).

Reciprocity requires equilibrium, apart from the special case \(c_nn_s=c_pp_s\). Without equilibrium, \(\delta U_n=c_n(1-f)\delta n_s-c_n(n_s+n_1)\delta f\) and \(\delta U_p=c_pf\delta p_s+c_p(p_s+p_1)\delta f\). Driving \(\phi_p\) and recording \(I_n\), or driving \(\phi_n\) and recording \(I_p\), involves the same denominator \(i\omega+1/\tau\), and the ratio of the two transfer admittances is

\[
\frac{f\,p_s(n_s+n_1)}{(1-f)\,n_s(p_s+p_1)}. \tag{13}
\]

In equilibrium \(f=n_s/(n_s+n_1)\) and \(1-f=p_s/(p_s+p_1)\), so the ratio is one. If a forward DC splitting of 50 mV raises \(n_s\) at fixed \(p_s\) in the example, it is 4.50. A triangle of ordinary two-terminal branches is reciprocal and cannot represent that response.

**Terminating the electron node in weak inversion**

Let the bulk fix \(\phi_p=0\). If a nearby source also holds \(\phi_n=0\), the two surface branches are in parallel:

\[
Y_{\rm held}=Y_{sn}+Y_{sp}=\frac{i\omega C}{1+i\omega\tau}. \tag{14}
\]

Thus \(\mathrm{Re}\,Y_{\rm held}/\omega=C\omega\tau/(1+\omega^2\tau^2)\), which has its maximum \(C/2\) at \(\omega\tau=1\). The trap current returns through source and bulk in the ratio \(G_n:G_p\) at every frequency, since \(Y_{sn}/Y_{sp}=G_n/G_p\).

An isolated capacitor has no source, provided that the surface around the gate is not itself inverted. Its electron node is tied to the surface by the inversion capacitance \(C_I\simeq qN_{\rm inv}/V_T\), because at fixed band bending a shift \(\delta\phi_n\) changes the electron density \(N_{\rm inv}\) per area by the fraction \(-\delta\phi_n/V_T\). Current balance, \((Y_{sn}+i\omega C_I)(\psi-\phi_n)=Y_{np}\phi_n\), gives

\[
Y_{\rm open}=Y_{sp}+\frac{(Y_{sn}+i\omega C_I)Y_{np}}{Y_{sn}+i\omega C_I+Y_{np}}. \tag{15}
\]

When \(C_I\) is negligible, no current can flow in the \(G_n\) arm of the original star. What remains is \(C\) in series with \(G_p\):

\[
Y_{\rm open}=\frac{i\omega C\,G_p}{i\omega C+G_p}. \tag{16}
\]

A single level then relaxes at \(G_p/C\), and electron exchange has dropped out. The peak height is still \(C/2\), but its frequency is lower than in (14) by the factor \(1+G_n/G_p\). By (4) and (8), \(G_n/G_p=c_nn_1/(c_pp_s)\). Weak inversion alone therefore does not make \(G_n\) the larger conductance; for a level far enough below the conduction band, \(n_1\) is small and holes dominate.

These are admittances between surface and bulk. At the gate, the depletion capacitance is added in parallel and the oxide capacitance in series.

**A continuum of levels**

Each level has its own hidden node, so elimination must precede integration over energy. Let the density \(D\) per unit energy and the capture coefficients be constant, and put \(a=c_nn_s\), \(b=c_pp_s\). Since \(dE\,f(1-f)/kT=-df\), and \(f\) falls from 1 to 0 across a gap much wider than \(kT\), equations (1) and (8) give

\[
Y_{np}=q^2D\,ab\,J,\quad Y_{sn}=q^2D\,i\omega a(J-M),\quad Y_{sp}=q^2D\,i\omega bM, \tag{17}
\]

\[
J=\int_0^1\frac{df}{Q},\quad M=\int_0^1\frac{f\,df}{Q},\quad Q=i\omega f(1-f)+a(1-f)+bf. \tag{18}
\]

Let \(Q'=dQ/df=-2i\omega f+i\omega+b-a\). The discriminant of the quadratic \(Q\) is \(S^2=(i\omega+b-a)^2+4i\omega a=(a+b+i\omega)^2-4ab\). Because \(Q'^2-S^2=-4i\omega Q\), differentiation confirms that \(S^{-1}\ln[(Q'-S)/(Q'+S)]\) is an antiderivative of \(1/Q\). Multiplying out its end values, and removing the common factor \(-2i\omega\), gives

\[
J=\frac1S\ln\frac{a+b+i\omega+S}{a+b+i\omega-S}.
\]

Now set \(\cosh\theta=(a+b+i\omega)/(2\sqrt{ab})\), so that \(S=2\sqrt{ab}\sinh\theta\). The argument of the logarithm becomes \(e^{2\theta}\), and

\[
J=\frac{\theta}{\sqrt{ab}\,\sinh\theta}. \tag{19}
\]

The branch is the one that starts from \(\theta=\tfrac12\ln(a/b)\) at \(\omega=0\), for \(a>b\). For \(M\), integrate \(Q'/Q\). The real part of \(Q\) is positive, so the logarithm does not change branch, and \(\ln(b/a)=(i\omega+b-a)J-2i\omega M\). Eliminating \(M\) from (17),

\[
\begin{aligned}
Y_{sn}&=q^2D\frac a2\left[(i\omega+a-b)J-\ln\frac ab\right],\\
Y_{sp}&=q^2D\frac b2\left[(i\omega+b-a)J+\ln\frac ab\right].
\end{aligned} \tag{20}
\]

A direct sum over levels within 0.5 eV of midgap, made with the linearized rates at four frequencies from \(0.5b\) to \(10a\), agreed with these forms to \(1.5\times10^{-7}\), relative to the closed form.

Consider \(a\gg b\). With the electron node held and \(\omega\) comparable to \(a\), set \(b=0\) in \(Q\). The factor \(1-f\) cancels in \(Y_{sn}\), leaving

\[
Y_{\rm held}\simeq q^2D\,a\ln(1+i\omega/a). \tag{21}
\]

With the node open and \(\omega\ll a\), \(J\) is close to its static value \(\ln(a/b)/(a-b)\). Then \(Y_{sn}\simeq i\omega q^2D\), \(Y_{sp}\) is smaller by a factor of order \((b/a)\ln(a/b)\), and (15) without \(C_I\) becomes

\[
Y_{\rm open}\simeq q^2D\frac{i\omega g}{i\omega+g},\qquad g=\frac{ab\ln(a/b)}{a-b}. \tag{22}
\]

Electron exchange does not drop out here. Below the Fermi level, where \(b/a\ll1-f\ll1\), each energy interval \(dE\) contributes the nearly constant conductance \(q^2Db\,dE/kT\) to \(Y_{np}\). This range is about \(kT\ln(a/b)\) wide. Its levels take charge from the valence band and pass it through the common conduction band to levels nearer the Fermi level.

**Worked example**

Take silicon at 300 K with \(n_i=10^{10}\) cm\(^{-3}\), acceptor density \(10^{16}\) cm\(^{-3}\), a 5 nm oxide, \(c_n=10^{-8}\) and \(c_p=4\times10^{-9}\) cm\(^3\)/s. At the surface the Fermi level is 60 meV and the trap 50 meV above the intrinsic level. With \(\phi_n=\phi_p=0\), this means \(\psi=60\) mV in (3). The band bending, which is the potential of the surface relative to the neutral bulk, is 0.417 V. It lies between the bulk Fermi potential \(V_T\ln(10^{16}/10^{10})=0.357\) V and twice that value, so the surface is in weak inversion.

The densities \(n_s=1.018\times10^{11}\) and \(p_s=9.82\times10^8\) cm\(^{-3}\) give \(a=1018\) s\(^{-1}\) and \(b=3.93\) s\(^{-1}\). With \(f=0.5955\) and \(N=10^{10}\) cm\(^{-2}\),

\[
C=\frac{(1.602\times10^{-19})(10^{10})(0.5955)(0.4045)}{0.02585}\ \mathrm{F/cm^2}=14.9\ \mathrm{nF/cm^2}.
\]

Equation (8) also gives \(G_n=25.5\) and \(G_p=0.145\) µS/cm\(^2\), so \(\tau=14.93/(25.53+0.145)\) ms \(=0.581\) ms. The triangle has 0.0392 MΩ cm\(^2\) with 14.8 nF/cm\(^2\) between \(s\) and \(n\), 6.90 MΩ cm\(^2\) with 0.0843 nF/cm\(^2\) between \(s\) and \(p\), and 6.94 MΩ cm\(^2\) with 4030 H cm\(^2\) between \(n\) and \(p\). The conductance peak lies at \(1/(2\pi\tau)=274\) Hz with the electron node held and at 1.55 Hz with it open, a ratio of 177 at the same bias.

For a continuum with \(10^{11}\) states cm\(^{-2}\) eV\(^{-1}\), \(q^2D=16.0\) nF/cm\(^2\). The held peak of \(\mathrm{Re}\,Y/\omega\) is at 328 Hz with height \(0.405\,q^2D\). The open peak is at 3.56 Hz with height \(0.498\,q^2D\); estimate (22) gives 3.49 Hz and \(0.5\,q^2D\).

How near must the source be? Let contacts at \(x=\pm L/2\) fix \(\phi_n=0\), with \(\psi\) uniform. The inversion layer has sheet conductance \(\mu qN_{\rm inv}\), and charge conservation along it reads

\[
\lambda^2\phi_n''=\phi_n-\phi_\infty,\qquad \lambda^2=\frac{\mu qN_{\rm inv}}{Y_{sn}+Y_{np}+i\omega C_I}, \tag{23}
\]

where \(\phi_\infty\) is the floating value. The solution is \(\phi_n=\phi_\infty[1-\cosh(x/\lambda)/\cosh(L/2\lambda)]\). For the single level at 274 Hz, \(\mu=600\) cm\(^2\)/Vs and \(N_{\rm inv}=7.85\times10^4\) cm\(^{-2}\) give \(|\lambda|=6.5\) µm. At mid-channel \(|\phi_n/\phi_\infty|\) is 0.003 for \(L=1\) µm, where the node is held, and 1.0015 for 100 µm, where it floats at this frequency. The slight excess over one is possible because \(\lambda\) is complex. The length \(\lambda\) grows as the frequency falls. At the open-node peak, 1.55 Hz, \(Y_{sn}+Y_{np}\approx G_p(1+i)\) and \(|\lambda|=61\) µm, so for \(L=100\) µm the mid-channel ratio is only 0.28, and the conductance averaged over that channel peaks near 10 Hz, between the held and open values. The open response (16) requires \(L\) much larger than 61 µm.

**Comparison with real interfaces**

These are rough parameters for a thermal Si/SiO\(_2\) interface. The state density is on the high side for a well-annealed one, and capture coefficients may differ by an order of magnitude or more, moving \(a\) and \(b\) in proportion to \(c_n\) and \(c_p\), respectively. Real interface states are spread in energy, so the continuum is the closer model. Real surfaces also violate the assumption of uniform potential. Averaging the held continuum over a Gaussian spread of 30 mV lowers the peak from \(0.405\) to \(0.320\,q^2D\) and moves it from 328 to 354 Hz. Temperature matters more: at 350 K, with the energies relative to the intrinsic level and the capture coefficients fixed, the held single-level peak moves from 274 Hz to 5.6 kHz if the band gap is kept at 1.12 eV. The narrowing of the gap with temperature raises the latter figure to about 7 kHz.

The other effects estimated here are smaller. A 10 mV surface signal changes the held single-level admittance at its conductance peak, \(\omega\tau=1\), by 1.2%. Generation in the depletion layer, for a 10 µs lifetime, supplies the open electron node with a conductance equal to 3% of \(G_p\); diffusion from the bulk supplies less than 0.1% at 300 K. The generation term scales inversely with the lifetime and reaches about 30% of \(G_p\) for 1 µs, where it can no longer be neglected in the open case; the diffusion term grows to about 2% at 350 K. Including \(C_I\) changes the open single-level admittance at its peak by \(2\times10^{-5}\). The oxide field, without fixed or trapped charge, is 0.10 MV/cm, far below breakdown at roughly 10 MV/cm. The rate of tunnelling through the whole oxide is estimated, with a 3.1 eV barrier, an oxide mass of \(0.4m_0\) and an attempt rate of \(10^{13}\) s\(^{-1}\), to be of order \(10^{-12}\) s\(^{-1}\) for an electron at the conduction-band edge; masses from \(0.3m_0\) to \(0.5m_0\) move it between about \(3\times10^{-9}\) and \(2\times10^{-15}\) s\(^{-1}\). It is lower for a trap near midgap, which faces a higher barrier. Both are negligible beside \(a\) and \(b\). That estimate does not cover traps inside the oxide, whose exchange with silicon needs a separate model. The numerical output lists the remaining intermediate values.

## Numbers as computed

```
T = 300 K, kT/q = 25.852 mV, ni = 1.0e+10 cm^-3
NA = 1.0e+16 cm^-3, oxide = 5.0 nm
cn = 1.0e-08, cp = 4.0e-09 cm^3/s
Nt = 1.0e+10 cm^-2, Dit = 1.0e+11 cm^-2 eV^-1
EF-Ei = 60 meV, Et-Ei = 50 meV at surface
bulk potential = 0.3572 V, surface potential = 0.4172 V
ns = 1.018e+11, ps = 9.818e+08 cm^-3
n1 = 6.918e+10, p1 = 1.446e+09 cm^-3
a = 1018.5 1/s, b = 3.927 1/s, a/b = 259.3, f = 0.5955
star: C = 14.928 nF/cm2
star: Gn = 25.531, Gp = 0.1449 uS/cm2
Gn/Gp = 176.1, tau = 0.5814 ms
s-n branch: R = 0.0392 Mohm cm2, C = 14.844 nF/cm2
s-p branch: R = 6.899 Mohm cm2, C = 0.0843 nF/cm2
n-p branch: R = 6.938 Mohm cm2, L = 4.034e+03 H cm2
triangle vs rate equation, worst rel. error = 3.3e-06
single level peak: held 273.7 Hz, open 1.545 Hz, ratio 177.1
single level peak height C/2 = 7.464 nF/cm2
50 mV DC splitting: Ynp/Ypn = 4.502
continuum q^2 D = 16.022 nF/cm2
continuum vs level sum, worst rel. error = 1.5e-07
continuum held peak: 328.3 Hz, w/a = 2.025, height/(q^2 D) = 0.4054
continuum open peak: 3.564 Hz, height/(q^2 D) = 0.4983
open peak estimate a b ln(a/b)/(a-b): 3.488 Hz
for a/b = 1e6: open peak/estimate = 1.00002, height = 0.50000
inversion density = 7.848e+04 cm^-2, CI = 4.864e-04 nF/cm2
CI / (q ns/Es) = 1.0370, depletion CD = 46.05 nF/cm2
mobility = 600 cm2/Vs, |lambda| = 6.46 um at 273.7 Hz
L = 1 um: |mid/floating potential| = 0.0030
L = 100 um: |mid/floating potential| = 1.0015
10 mV surface signal: admittance change = 1.18 %
30 mV fluctuations: held height/(q^2 D) = 0.3204, peak 353.5 Hz
bulk lifetime = 10 us, Dn = 30 cm2/s
depletion generation G/Gp = 3.21e-02, diffusion G/Gp = 7.41e-04
CI effect on open single-level admittance = 2.3e-05 (relative)
350 K: ni ratio = 27.8, held single-level peak = 5619 Hz
silicon field = 0.0348, oxide field = 0.1044 MV/cm
tunnelling rate through oxide (3.1 eV, 0.4 m0) = 1.7e-12 1/s
degeneracy measure ns/Nc = 3.6e-09
```
